# Initial bird's-beak length from oxidant diffusion in a thin pad oxide

**Dimensional argument**

Oxidant enters a pad oxide of thickness $h$ at the edge of an impermeable mask, diffuses sideways with diffusivity $D$ (length²/time), and is consumed at the silicon interface with reaction velocity $k$ (length/time). The problem is linear in the concentration, so the decay length $L$ cannot depend on how much oxidant is supplied. The quantities $D,k,h$ form one dimensionless group, hence

$$L=h\,f(b),\qquad b=\frac{kh}{D}.$$

Dimensions alone do not give $f$. If the pad is thin enough for the concentration to be nearly uniform across it, however, thickness enters only through the lateral conductance $Dh$, while loss enters through $k$. Their ratio has the dimension length², so $L\propto\sqrt{Dh/k}$, or $f\propto b^{-1/2}$. The theorem supplies the prefactor, the first correction and the edge concentration.

**Assumptions**

The pad occupies $0<y<h$, with silicon at $y=0$. The surface $y=h$ is open for $x<0$ and masked for $x>0$. The concentration $C(x,y)$ obeys:

- steady diffusion, $\partial_x^2C+\partial_y^2C=0$, with uniform $D$;
- a first-order reaction at the silicon, $D\,\partial_yC=kC$ at $y=0$. The flux along $+y$ is $-D\,\partial_yC=-kC$, so oxidant moves towards the silicon;
- no leakage through the mask, $\partial_yC=0$ at $y=h$, $x>0$;
- fast gas supply, $C=C^*$ at $y=h$, $x<0$;
- $C$ bounded far from the edge.

Growing a unit volume of oxide uses $N$ oxidant molecules. Stress is neglected, and the geometry is that of the first moment of oxidation. Write $L_0=\sqrt{Dh/k}=h/\sqrt b$.

**Theorem**

1. Beyond a few $h$ from the edge, $C$ decays under the mask as $e^{-x/L}$, where $L=h/\theta_0$ and $\theta_0$ is the lowest positive root of $\theta\tan\theta=b$. For small $b$,
$$L=\sqrt{\frac{Dh}{k}}\left[1+\frac b6+O(b^2)\right].$$

2. Extrapolated back to $x=0$, this decaying part has the value, by asymptotic matching for small $b$,
$$C_e=\frac{C^*}{1+\ell/L_0}+O(b)\,C^*,\qquad \ell=\frac{2\ln2}{\pi}\,h.$$

3. The first thickening of the pad, beyond a few $h$ from the edge and at leading order in $b$, is $w_e e^{-x/L}$ with $w_e=kC_et/N$.

**Lemma 1 (lateral balance)**

Under the mask, let $\bar C(x)=h^{-1}\int_0^hC\,dy$. Then

$$Dh\,\bar C''(x)=k\,C(x,0).$$

*Proof.* Integrate the diffusion equation over $y$:

$$h\bar C''+\partial_yC\big|_{y=h}-\partial_yC\big|_{y=0}=0.$$

The mask makes the second term zero, and the reaction condition makes the third $-kC(x,0)/D$. Multiplying by $D$ gives the result. ∎

If $C(x,0)\simeq\bar C$, the balance becomes $\bar C''=\bar C/L_0^2$, whose bounded solution is $e^{-x/L_0}$. The length is therefore the distance over which interface loss exhausts the lateral flux. The next lemma shows when the replacement is justified.

**Lemma 2 (modes under the mask)**

Every decaying solution is a sum of terms $\cos[\theta_n(1-y/h)]\,e^{-\theta_nx/h}$, where $\theta_n\tan\theta_n=b$ and $n\pi<\theta_n<n\pi+\pi/2$ for $n=0,1,2,\dots$

*Proof.* Put $C=Y(y)e^{-qx}$. Then $Y''=-q^2Y$, and $Y'(h)=0$ selects $Y=\cos[q(h-y)]$. Its derivative is $Y'=q\sin[q(h-y)]$, so the condition at $y=0$ reads

$$q\sin(qh)=\frac kD\cos(qh).$$

Multiply by $h$, divide by $\cos(qh)$ and set $\theta=qh$ to obtain $\theta\tan\theta=b$. On each interval $(n\pi,n\pi+\pi/2)$ the left side rises from zero to infinity, giving one root; on the remaining intervals the tangent is negative and there is none. The cross-pad problem is a self-adjoint Sturm–Liouville problem with a non-negative loss term, so its $q^2$ are positive and its modes are complete. ∎

**Proof of part 1**

All modes with $n\ge1$ have $\theta_n>\pi$ and decay over less than $h/\pi$, whereas $\theta_0<\pi/2$. The lowest mode is present: its coefficient is proportional to the integral of $C(0,y)$ times a positive cosine, and $C$ is positive. It therefore governs the decay beyond a few $h$.

For small $b$, use $\tan\theta=\theta+\theta^3/3+O(\theta^5)$:

$$\theta_0^2+\frac{\theta_0^4}{3}+O(\theta_0^6)=b.$$

At lowest order $\theta_0^2=b$. Putting this in the quartic term gives $\theta_0^2=b-b^2/3+O(b^3)$, and then

$$L=\frac h{\theta_0}=\frac h{\sqrt b}\left(1-\frac b3+O(b^2)\right)^{-1/2}
=L_0\left(1+\frac b6+O(b^2)\right).\qquad∎$$

*Remark (origin of the correction).* In the lowest mode the ratio of interface to mean concentration is

$$\frac{C(x,0)}{\bar C}=\frac{\cos\theta_0}{\sin\theta_0/\theta_0}=\theta_0\cot\theta_0=1-\frac b3+O(b^2).$$

The interface sees slightly less oxidant than the average, which acts like a reaction velocity reduced by the fraction $b/3$. Since $L_0\propto k^{-1/2}$, the length grows by $b/6$. Also, $\tan\theta>\theta$ on $(0,\pi/2)$ gives $\theta_0^2<b$, so within this model $L>L_0$ for every $b>0$.

*Remark (thick-pad limit).* For $b\to\infty$, $\theta_0\to\pi/2$ and $L\to2h/\pi$. The reaction is then so fast that the interface concentration tends to zero, and geometry alone sets the decay. The square-root law fails here: the ratio $L/L_0$ is 1.0017 at $b=0.01$, 1.16 at $b=1$ and 2.21 at $b=10$.

**Lemma 3 (edge offset)**

Let $u$ be harmonic in the strip, zero on the open surface, with zero normal derivative on the mask and on $y=0$. Let $u$ tend to zero as $x\to-\infty$ and have unit slope as $x\to+\infty$. Then $u\to x+\ell$ under the mask, with $\ell=(2\ln2/\pi)h$.

*Proof.* The map $\zeta=e^{\pi(x+iy)/h}$ takes the strip to the upper half-plane. The bottom becomes the positive real axis. On the top, $\zeta=-e^{\pi x/h}$, so the open part becomes the segment $(-1,0)$ and the mask becomes $(-\infty,-1)$. Zero normal derivative on the real axis outside the segment allows $u$ to be continued evenly into the lower half-plane. The continued function is harmonic outside the segment and vanishes on it.

Now set

$$\zeta=-\frac12+\frac14\left(\omega+\frac1\omega\right).$$

For $\omega=e^{i\varphi}$ this gives $\zeta=-\frac12+\frac12\cos\varphi$, which covers the segment. Hence $u=(h/\pi)\ln|\omega|$ satisfies the boundary conditions. Far under the mask $\omega\simeq4\zeta$, so

$$u\to\frac h\pi\left(\ln4+\frac{\pi x}{h}\right)=x+\frac{2\ln2}{\pi}h.$$

The slope is one, as required. ∎

**Derivation of part 2**

Within a distance of order $h$ from the edge, the lateral gradient is of order $C^*/L_0$ and changes $C$ by about $C^*h/L_0=\sqrt b\,C^*$. The reaction gradient $kC/D$ changes it by about $bC^*$, which is smaller by $\sqrt b$. At leading order the reaction may therefore be dropped there, and $C=C^*-Gu$ with a constant $G$.

For $h\ll x\ll L_0$ this must agree with the decaying solution:

$$C^*-G(x+\ell)=C_e\left(1-\frac x{L_0}\right).$$

The terms in $x$ give $G=C_e/L_0$. The constant terms give $C^*-C_e\ell/L_0=C_e$, hence $C_e=C^*/(1+\ell/L_0)$. The omitted reaction near the edge and the quadratic term $x^2/L_0^2$ at $x\sim h$ are both of relative order $b$. ∎

In the limit of small $b$, the open surface thus acts as though the concentration $C^*$ were imposed not at the mask edge but a distance $\ell\simeq0.44h$ outside it.

**Proof of part 3**

The total oxide thickness $H$ grows by the oxidant consumed,

$$\frac{\partial H}{\partial t}=\frac{kC(x,0)}N,$$

however the added volume is shared between lifting the mask and replacing silicon. Initially $C$ does not change with time. Integration over a short $t$ gives $(kC_e/N)t\,e^{-x/L}$; the lowest mode's interface factor $\cos\theta_0=1-O(b)$ is dropped at this order. ∎

*Remark (what is called the beak length).* An exponential has no end. If thickening is noticed down to $w_t$, the beak reaches

$$x_t=L\ln\frac{w_e}{w_t}.$$

A measure without a threshold is the masked uptake per unit edge length,

$$\int_0^\infty kC(x,0)\,dx\simeq kC_eL_0,$$

with a relative error of order $b$.

*Remark (steady state).* A disturbance that is uniform along $x$ and has the lowest cross-pad shape decays at the rate $D\theta_0^2/h^2\simeq k/h$; lateral variation adds to the rate. Growing a thickness $h$ at the rate $kC^*/N$ takes $hN/(kC^*)$. The relaxation time divided by this growth time is about $C^*/N$, which must be small.

**Proposition (first widening)**

Suppose the pad remains thin, the edge concentration stays at $C_e$, and the mask lifts freely. Let $\tau$ be the edge thickening divided by $h$. Then the beak width $W$, defined as added cross-sectional area divided by edge thickening, is

$$W=L_0\left(1+\frac\tau6+O(\tau^2)\right).$$

*Proof.* With variable thickness the lateral flux is $-DH\,\partial_xC$, and the balance becomes $\partial_x(DH\,\partial_xC)=kC$. Put $H=h\eta$, $x=L_0\xi$, $C=C_ec$ and $\tau=kC_et/(Nh)$. Then

$$(\eta c')'=c,\qquad \partial_\tau\eta=c,\qquad c(0)=1,\quad \eta|_{\tau=0}=1.$$

Since $c(0)=1$, $\eta(0)-1=\tau$, as the definition of $\tau$ requires. At zeroth order $c=e^{-\xi}$, so $\eta=1+\tau e^{-\xi}+O(\tau^2)$. Write $c=e^{-\xi}+\tau c_1$. The terms linear in $\tau$ are

$$c_1''+\left(e^{-\xi}\cdot(-e^{-\xi})\right)'=c_1
\quad\Longrightarrow\quad c_1''-c_1=-2e^{-2\xi}.$$

A trial term $ae^{-2\xi}$ gives $4a-a=-2$, so $a=-2/3$. The condition $c_1(0)=0$ and decay at infinity fix the rest:

$$c_1=\frac23\left(e^{-\xi}-e^{-2\xi}\right),\qquad
\int_0^\infty c_1\,d\xi=\frac23\left(1-\frac12\right)=\frac13.$$

The added area therefore grows at the rate $1+\tau/3$ and equals $\tau+\tau^2/6$ to second order. Division by $\tau$ gives $W/L_0=1+\tau/6$. ∎

The beak widens because the thickened pad conducts more oxidant inwards.

**Worked example**

Take $h=20$ nm, $D/k=200$ nm and $kC^*/N=12.5$ nm/min at 1273 K. Then $b=20/200=0.10$ and

$$L_0=\sqrt{20\times200}\ \text{nm}=63.2\ \text{nm},\qquad
L\simeq63.2\left(1+\frac{0.10}{6}\right)\text{nm}=64.3\ \text{nm}.$$

A two-dimensional numerical solution that includes the open region also gives 64.3 nm.

The offset is $\ell=0.4413\times20=8.8$ nm, so $C_e/C^*=1/(1+8.83/63.25)=0.878$. The two-dimensional value, extrapolated along the top surface, is 0.863. The difference, 0.015 of $C^*$, is compatible with an error of order $b$. The offset was also tested by combining solutions at $b=0.04$ and $b=0.01$ so that the next term in $\sqrt b$ cancels. This gave $\ell/h=0.445$ against 0.441, within the accepted difference of 0.01.

The masked uptake divided by $kC^*$ is $0.8775\times63.25=55.5$ nm by the formula and 52.5 nm in two dimensions. The formula is high by 6% of the latter, again within order $b$.

At leading order the extrapolated edge thickening $w_e$ grows at $12.5\times0.8775=11.0$ nm/min and reaches 2 nm in about 11 s; the oxide directly below the mask edge grows about a tenth more slowly. With a threshold of 0.2 nm the beak then reaches, at the same order, $64.3\ln10=148$ nm, more than twice $L$; the neglected terms of order $b$ shorten this by about 4 nm at fixed geometry, while the thickening of the pad ($\tau=0.1$ here) gives back between 1 and 2 nm, so the net reach is about 145 nm. A lower threshold would give a longer reach, so a beak length quoted without its threshold is ambiguous.

With rough values $C^*=3\times10^{19}$ cm⁻³ and $N=4.4\times10^{22}$ cm⁻³, $C^*/N=7\times10^{-4}$. The relaxation time is about 0.07 s, short beside 11 s, so the steady-state assumption holds.

Numerical integration of the thickening model gives $W/L_0=1.016$ at $\tau=0.1$, against 1.017 from the proposition. At $\tau=1$ it gives 1.15, against 1.17: the linear law slightly overstates the widening there.

**Comparison with real oxidation**

The parameters are rough, round values in the regime of steam oxidation of silicon near 1273 K; crystal face and ambient change them. Temperature matters through $D/k$. If the activation energy of $k$ exceeds that of $D$ by roughly 1.2 eV, cooling to 1223 K at fixed $h$ raises $D/k$ to 313 nm and $L$ to 80 nm, an increase of 24%.

Local oxidation that grows a field oxide of hundreds of nanometres goes far beyond the onset treated here. At its initial rate the edge thickens by $h$ in about two minutes. The supply falls too: far outside the mask, equating $D(C^*-C_i)/H$ to $kC_i$ gives an interface concentration $C_i=C^*/(1+kH/D)$, which is half of $C^*$ when $H=200$ nm. The length $L$ must not be read as the final beak length.

The free mask is a fragile assumption when the mask is stiff. Suppose a mask of thickness $t_m=100$ nm and plane-strain modulus $E'=300$ GPa (rough) were forced to follow the exponential profile, with the whole thickening taken as lift of the mask. Plate theory requires the load $(E't_m^3/12)\,w''''$, which at the edge is

$$p=\frac{E't_m^3}{12}\frac{w_e}{L^4}\simeq2.9\ \text{GPa}\quad\text{for }w_e=2\ \text{nm}.$$

With a rough reaction volume of 0.0125 nm³, the work against this load is $2.1\,k_BT$. If $k$ carries the corresponding Boltzmann factor, the reaction slows by a factor of about eight. The work already reaches $0.1\,k_BT$ at 0.10 nm of thickening, less than an atomic spacing.

This is an order-of-magnitude warning, not a prediction. Part of the thickening replaces consumed silicon, so the true lift, and with it the load, is smaller by a factor of roughly two. The mask is thicker than $L$, where plate theory is doubtful; a free edge carries no bending moment, which the exponential shape violates; and the oxide can flow. The length $\sqrt{Dh/k}$ was derived for the load-free onset; the estimate suggests that a stiff mask may change the profile almost at once. The computed values are collected in the numerical output below.

## Values computed for the example and the checks

```
pad thickness h: 20.0 nm
ratio D/k: 200.0 nm
linear rate k C*/N: 12.50 nm/min
temperature: 1273 K
b = k h/D: 0.100 (no unit)
simple length sqrt(D h/k): 63.25 nm
length with b/6 term: 64.300 nm
length from lowest root: 64.298 nm
lowest root theta: 0.31105 rad
length from 2D solution: 64.298 nm
true/simple length at b=0.01: 1.0017 (no unit)
true/simple length at b=1: 1.1623 (no unit)
true/simple length at b=10: 2.2131 (no unit)
edge offset/h, formula: 0.4413 (no unit)
edge offset/h, 2D limit: 0.4453 (no unit)
edge offset in example: 8.83 nm
edge value/C*, formula: 0.8775 (no unit)
edge value/C*, 2D: 0.8626 (no unit)
masked uptake/(k C*), formula: 55.50 nm
masked uptake/(k C*), 2D: 52.53 nm
edge growth rate, formula: 10.97 nm/min
chosen edge thickening: 2.0 nm
time for that thickening: 10.9 s
chosen visibility threshold: 0.2 nm
distance to threshold: 148.1 nm
oxidant solubility C*, rough: 3.0e+19 cm^-3
oxidant per oxide N, rough: 4.4e+22 cm^-3
C*/N: 6.82e-04 (no unit)
relaxation time: 0.068 s
widening coefficient, numerical: 0.1670 (no unit)
widening coefficient, formula: 0.1667 (no unit)
width/L0 at tau=0.1: 1.0164 (no unit)
width/L0 at tau=1: 1.1461 (no unit)
activation energy gap, rough: 1.2 eV
lower temperature: 1223 K
D/k at lower temperature: 313 nm
length at lower temperature: 79.9 nm
mask thickness: 100 nm
mask modulus, rough: 300 GPa
reaction volume, rough: 0.0125 nm^3
plate load at chosen thickening: 2.9 GPa
load work/(kB T): 2.1 (no unit)
thickening for load work 0.1 kB T: 0.10 nm
```
